**Poisson coverages and square-root width in layer-by-layer oxidation**

The program tests the result $\theta_n=1-e^{-kt}\sum_{j<n}(kt)^j/j!$ and the interface width $w=\sqrt{kt}$ for a flat start. Here $\theta_n$ is the oxidised area fraction of layer $n$, $k$ the rate per exposed area, $t$ the time, and $w$ the standard deviation of the oxidised depth in layers. It asserts that the Poisson sums agree with repeated symbolic integration for the first four layers and with a matrix exponential of the rate equations. A simulation with patches of 20 columns asserts that the coverages and the large-area width survive strong correlation between neighbours. Further assertions cover a rough start, the error of the error-function profile, a rate that falls in time, and the covariance law for a rate that depends on depth. The output shows widths of 1, 2 and 3 layers at mean depths of 1, 4 and 9 layers. For a rate that decays over 10 layers of depth, it shows the width levelling off near 2.24 layers.

## Check in Python

```python
"""Layer-by-layer oxidation with a constant rate per exposed area.

Result under test: if layer n oxidises only beneath oxidised layer n-1,
    d theta_n/dt = k (theta_(n-1) - theta_n),  theta_0 = 1,
then, from a flat bare start,
    theta_n = 1 - exp(-k t) sum_{j<n} (k t)^j / j!
and the standard deviation of the oxidised depth is sqrt(k t) layers.
theta_n: oxidised area fraction of layer n;  k: rate per exposed area;
t: time;  N: number of oxidised layers at a point;  tau: integral of k dt;
L: decay depth (in layers) of a rate that falls with depth.
"""
import numpy as np
import sympy as sp
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.special import erfc


def poisson_coverage(tau, size):
    """Derived formula for theta_0 ... theta_(size-1)."""
    terms = np.empty(size)
    terms[0] = np.exp(-tau)
    for j in range(1, size):
        terms[j] = terms[j - 1] * tau / j
    theta = np.ones(size)
    theta[1:] = 1 - np.cumsum(terms)[:-1]
    return theta


def evolve(layer_rates, time, start=None):
    """Solve the linear rate equations by a matrix exponential."""
    size = len(layer_rates) + 1
    matrix = np.zeros((size, size))
    for n in range(1, size):
        matrix[n, n - 1] = layer_rates[n - 1]
        matrix[n, n] = -layer_rates[n - 1]
    if start is None:
        start = np.zeros(size)
        start[0] = 1
    return expm(matrix * time) @ start


def depth_statistics(theta):
    """Mean and variance of N from the area with exactly n layers."""
    exact_area = theta - np.append(theta[1:], 0)
    n = np.arange(len(theta))
    mean = np.sum(n * exact_area)
    return mean, np.sum((n - mean) ** 2 * exact_area)


k = 0.01
spacing = 0.15
print(f"rate per exposed area k = {k:.2f} 1/s")
print(f"layer spacing = {spacing:.2f} nm")

# Repeated symbolic integration against the Poisson sum
x, s = sp.symbols("x s", positive=True)
theta_symbolic = sp.Integer(1)
for n in range(1, 5):
    integrand = sp.expand(sp.exp(s) * theta_symbolic.subs(x, s))
    theta_symbolic = sp.expand(
        sp.exp(-x) * sp.integrate(integrand, (s, 0, x)))
    claimed = 1 - sp.exp(-x) * sum(x**j / sp.factorial(j) for j in range(n))
    assert sp.simplify(theta_symbolic - claimed) == 0

# Rate equations against the Poisson sum and the square-root width
constant_rates = np.full(80, k)
for time in (100.0, 400.0, 900.0):
    theta = evolve(constant_rates, time)
    assert np.max(np.abs(theta - poisson_coverage(k * time, 81))) < 1e-9
    mean, variance = depth_statistics(theta)
    assert abs(mean - k * time) < 1e-7
    assert abs(np.sqrt(variance) - np.sqrt(k * time)) < 1e-7
    width = np.sqrt(variance)
    print(f"t = {time:.0f} s: mean depth = {mean:.3f} layers, "
          f"width = {width:.3f} layers")
    print(f"t = {time:.0f} s: mean depth = {mean * spacing:.3f} nm, "
          f"width = {width * spacing:.3f} nm")
    print(f"t = {time:.0f} s: width / mean depth = {width / mean:.3f}")

theta_400 = evolve(constant_rates, 400.0)
for n in range(1, 10):
    print(f"t = 400 s: coverage of layer {n} = {theta_400[n]:.4f}")

# Neighbouring columns oxidise together in patches: strong correlation
rng = np.random.default_rng(1)
columns, patch, tau = 2_000_000, 20, 4.0
events = rng.poisson(tau * columns / patch)
starts = np.bincount(rng.integers(0, columns, events), minlength=columns)
depth = sum(np.roll(starts, shift) for shift in range(patch))
simulated = np.array([np.mean(depth >= n) for n in range(10)])
patch_error = np.max(np.abs(simulated - poisson_coverage(tau, 10)))
neighbour_correlation = np.corrcoef(depth, np.roll(depth, 1))[0, 1]
assert patch_error < 0.008  # about five sampling standard errors
assert abs(np.var(depth) / tau - 1) < 0.03
assert neighbour_correlation > 0.9
print(f"patch simulation: patch length = {patch} columns, kt = {tau:.0f}")
print(f"patch simulation: neighbour correlation = "
      f"{neighbour_correlation:.3f}")
print(f"patch simulation: largest coverage error = {patch_error:.4f}")
print(f"patch simulation: width = {np.std(depth):.3f} layers")

# Rough start: half the area bare, half with two layers oxidised
rough = np.zeros(81)
rough[:3] = [1.0, 0.5, 0.5]
variance_start = depth_statistics(rough)[1]
variance_later = depth_statistics(evolve(constant_rates, 400.0, rough))[1]
assert abs(variance_later - variance_start - k * 400.0) < 1e-7
print(f"rough start: initial width = {np.sqrt(variance_start):.3f} layers")
print(f"rough start: width at 400 s = {np.sqrt(variance_later):.3f} layers")

# Error-function profile and the predicted size of its error
for tau in (25.0, 100.0):
    theta = evolve(np.ones(220), tau)
    n = np.arange(1, 221)
    smooth = 0.5 * erfc((n - 0.5 - tau) / np.sqrt(2 * tau))
    error = np.max(np.abs(theta[1:] - smooth))
    predicted = 1 / (6 * np.sqrt(2 * np.pi * tau))
    assert abs(error / predicted - 1) < 0.1  # next order in 1/sqrt(tau)
    print(f"erfc profile, kt = {tau:.0f}: largest error = {error:.5f}, "
          f"estimate = {predicted:.5f}")

# Rate falling in time, equal for all layers
k0, decay_time = 0.04, 100.0


def falling_rate(time, theta):
    change = np.zeros_like(theta)
    change[1:] = k0 / (1 + time / decay_time) * (theta[:-1] - theta[1:])
    return change


flat = np.zeros(61)
flat[0] = 1
times = [300.0, 900.0]
solution = solve_ivp(falling_rate, (0, 900.0), flat, t_eval=times,
                     rtol=1e-9, atol=1e-12)
assert solution.success
print(f"time-dependent rate: k0 = {k0:.2f} 1/s, T = {decay_time:.0f} s")
widths = []
for time, theta in zip(times, solution.y.T):
    tau = k0 * decay_time * np.log(1 + time / decay_time)
    assert np.max(np.abs(theta - poisson_coverage(tau, 61))) < 1e-6
    mean, variance = depth_statistics(theta)
    assert abs(variance - mean) < 1e-5
    widths.append(np.sqrt(variance))
    print(f"time-dependent rate, t = {time:.0f} s: mean = {mean:.3f}, "
          f"width = {widths[-1]:.3f} layers")
ratio = widths[1] / widths[0]
assert ratio < 0.9 * np.sqrt(times[1] / times[0])
print(f"time-dependent rate: width ratio = {ratio:.3f}, "
      f"sqrt of time ratio = {np.sqrt(times[1] / times[0]):.3f}")

# Rate falling with depth: covariance law and saturation of the width
L = 10.0
depth_rates = k * np.exp(-np.arange(100) / L)
step = 10.0
before = depth_statistics(evolve(depth_rates, 1000.0 - step))[1]
after = depth_statistics(evolve(depth_rates, 1000.0 + step))[1]
slope = (after - before) / (2 * step)
theta = evolve(depth_rates, 1000.0)
area = theta - np.append(theta[1:], 0)
n = np.arange(101)
local_rate = k * np.exp(-n / L)
mean_rate = np.sum(area * local_rate)
covariance = np.sum(area * n * local_rate) - np.sum(area * n) * mean_rate
assert abs(slope / (mean_rate + 2 * covariance) - 1) < 1e-3
assert covariance < 0
print(f"depth-dependent rate: L = {L:.0f} layers")
print(f"t = 1000 s: mean rate = {mean_rate:.6f} layers/s")
print(f"t = 1000 s: 2 cov(N, r) = {2 * covariance:.6f} layers^2/s")
print(f"t = 1000 s: d(width^2)/dt = {slope:.6f} layers^2/s")
saturated = []
for time in (20000.0, 200000.0):
    mean, variance = depth_statistics(evolve(depth_rates, time))
    mean_estimate = L * np.log(1 + k * time / L)
    variance_estimate = L / 2 * (1 - np.exp(-2 * mean / L))
    # small-fluctuation estimates have corrections of relative order 1/L
    assert abs(mean / mean_estimate - 1) < 0.03
    assert abs(variance / variance_estimate - 1) < 0.05
    saturated.append(np.sqrt(variance))
    print(f"t = {time:.0f} s: mean = {mean:.2f} layers, "
          f"estimate = {mean_estimate:.2f} layers")
    print(f"t = {time:.0f} s: width = {saturated[-1]:.3f} layers, "
          f"estimate = {np.sqrt(variance_estimate):.3f} layers")
    print(f"constant-rate width at that mean = {np.sqrt(mean):.3f} layers")
assert abs(saturated[1] / saturated[0] - 1) < 0.03
print(f"saturation width sqrt(L/2) = {np.sqrt(L / 2):.3f} layers")

print("all good")
```

Output:

```
rate per exposed area k = 0.01 1/s
layer spacing = 0.15 nm
t = 100 s: mean depth = 1.000 layers, width = 1.000 layers
t = 100 s: mean depth = 0.150 nm, width = 0.150 nm
t = 100 s: width / mean depth = 1.000
t = 400 s: mean depth = 4.000 layers, width = 2.000 layers
t = 400 s: mean depth = 0.600 nm, width = 0.300 nm
t = 400 s: width / mean depth = 0.500
t = 900 s: mean depth = 9.000 layers, width = 3.000 layers
t = 900 s: mean depth = 1.350 nm, width = 0.450 nm
t = 900 s: width / mean depth = 0.333
t = 400 s: coverage of layer 1 = 0.9817
t = 400 s: coverage of layer 2 = 0.9084
t = 400 s: coverage of layer 3 = 0.7619
t = 400 s: coverage of layer 4 = 0.5665
t = 400 s: coverage of layer 5 = 0.3712
t = 400 s: coverage of layer 6 = 0.2149
t = 400 s: coverage of layer 7 = 0.1107
t = 400 s: coverage of layer 8 = 0.0511
t = 400 s: coverage of layer 9 = 0.0214
patch simulation: patch length = 20 columns, kt = 4
patch simulation: neighbour correlation = 0.950
patch simulation: largest coverage error = 0.0010
patch simulation: width = 2.006 layers
rough start: initial width = 1.000 layers
rough start: width at 400 s = 2.236 layers
erfc profile, kt = 25: largest error = 0.01323, estimate = 0.01330
erfc profile, kt = 100: largest error = 0.00664, estimate = 0.00665
time-dependent rate: k0 = 0.04 1/s, T = 100 s
time-dependent rate, t = 300 s: mean = 5.545, width = 2.355 layers
time-dependent rate, t = 900 s: mean = 9.210, width = 3.035 layers
time-dependent rate: width ratio = 1.289, sqrt of time ratio = 1.732
depth-dependent rate: L = 10 layers
t = 1000 s: mean rate = 0.005063 layers/s
t = 1000 s: 2 cov(N, r) = -0.003798 layers^2/s
t = 1000 s: d(width^2)/dt = 0.001266 layers^2/s
t = 20000 s: mean = 30.67 layers, estimate = 30.45 layers
t = 20000 s: width = 2.243 layers, estimate = 2.234 layers
constant-rate width at that mean = 5.538 layers
t = 200000 s: mean = 53.28 layers, estimate = 53.03 layers
t = 200000 s: width = 2.245 layers, estimate = 2.236 layers
constant-rate width at that mean = 7.299 layers
saturation width sqrt(L/2) = 2.236 layers
all good
```
